# Choosing Fermi-Dirac Occupations for Strain-Split Silicon Valleys: test program

```python
"""Common Fermi level mu of strain-split silicon valleys.

Result under test: at fixed electron density N the root of
  Nv*[2*F((mu-E2)/T) + 4*F((mu-E4)/T)] = N
is unique, lies in an explicit bracket, and has the six-valley and
two-valley limits with known leading corrections.
F: Fermi-Dirac integral of order 1/2, normalized by Gamma(3/2).
Nv: effective density of states of ONE valley, both spins.
E2, E4: edges of the two normal and four in-plane valleys, measured
from the mean of all six; split = E4-E2. T: thermal energy.
Units: eV, nm, nm^-3; densities are printed in cm^-3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

# Constants in eV and nm
KB = sc.k / sc.e
HBAR2_ME = sc.hbar**2 / sc.m_e / sc.e * 1e18
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
CM3 = 1e21  # one nm^-3 expressed in cm^-3

# Rough typical parameters of n-type silicon
M_L, M_T = 0.92, 0.19
XI_U, C_RATIO = 9.0, 0.39
EPS_R, ALPHA = 11.7, 0.5
DONORS, STRAIN, KELVIN = 0.1, 0.01, 300.0
BARRIER, LOW_GAP, HOLE_MASS = 0.6, 0.8, 1.0
M_D = (M_L * M_T**2) ** (1 / 3)
T0 = KB * KELVIN

# The substitution x=t^2 gives a smooth even integrand
STEP = 0.02
NODES = np.arange(0, 20 + STEP / 2, STEP)
WEIGHTS = np.full(NODES.size, STEP)
WEIGHTS[0] *= 0.5


def fermi(order, eta, nonpar=0.0):
    """Normalized Fermi integral; nonpar=alpha*T is for order 1/2."""
    x = NODES**2
    dos = np.sqrt(1 + nonpar * x) * (1 + 2 * nonpar * x)
    values = NODES ** (2 * order + 1) * expit(eta - x) * dos
    return 2 / gamma(order + 1) * np.dot(WEIGHTS, values)


def valley_dos(T):
    return 2 * (M_D * T / (2 * np.pi * HBAR2_ME)) ** 1.5


def edges(split):
    return -2 * split / 3, split / 3


def group_densities(mu, split, T, alpha=0.0):
    e2, e4 = edges(split)
    nv = valley_dos(T)
    return np.array([2 * nv * fermi(0.5, (mu - e2) / T, alpha * T),
                     4 * nv * fermi(0.5, (mu - e4) / T, alpha * T)])


def bracket(N, split, T):
    low = min(edges(split))
    g_low = 2 if split >= 0 else 4
    nv = valley_dos(T)
    left = low + T * np.log(N / (6 * nv))
    ratio = N / (g_low * nv)
    right = low + T * (1.5 * np.sqrt(np.pi) * ratio) ** (2 / 3)
    return left, right


def solve(N, split, T, width=1e-13):
    left, right = bracket(N, split, T)
    steps = 0
    while right - left > width:
        middle = 0.5 * (left + right)
        if group_densities(middle, split, T).sum() < N:
            left = middle
        else:
            right = middle
        steps += 1
    return 0.5 * (left + right), steps


def k_space_density(mu, edge, T):
    """One ellipsoidal valley integrated in cylindrical k coordinates."""
    cutoff = max(mu - edge, 0) + 40 * T
    k_l_max = np.sqrt(2 * M_L * cutoff / HBAR2_ME)
    k_t_max = np.sqrt(2 * M_T * cutoff / HBAR2_ME)
    u, w = np.polynomial.legendre.leggauss(200)
    k_l, w_l = k_l_max * u, k_l_max * w
    k_t, w_t = k_t_max * (u + 1) / 2, k_t_max * w / 2
    energy = HBAR2_ME / 2 * (k_l[:, None]**2 / M_L
                             + k_t[None, :]**2 / M_T)
    occupied = expit((mu - edge - energy) / T)
    return 2 / (2 * np.pi)**2 * (w_l @ occupied @ (w_t * k_t))


# Strain: minimize elastic energy, then shift valleys one axis at a time
def elastic_energy(z):
    return 0.5 * (2 + z**2) + C_RATIO * (1 + 2 * z)


z_ratio = minimize_scalar(elastic_energy).x
assert abs(z_ratio + 2 * C_RATIO) < 1e-6
strain_diag = STRAIN * np.array([1, 1, z_ratio])
axis_edges = XI_U * (strain_diag - strain_diag.mean())
split0 = XI_U * STRAIN * (1 + 2 * C_RATIO)
assert np.allclose(axis_edges[[2, 0]], edges(split0), atol=1e-7)
trace = STRAIN * (2 - 2 * C_RATIO)
assert abs(strain_diag.sum() - trace) < 1e-7

# Main solution, with charge checked by direct k-space integration
mu0, steps0 = solve(DONORS, split0, T0)
left0, right0 = bracket(DONORS, split0, T0)
n2, n4 = group_densities(mu0, split0, T0)
e2, e4 = edges(split0)
k2 = 2 * k_space_density(mu0, e2, T0)
k4 = 4 * k_space_density(mu0, e4, T0)
assert abs(k2 / n2 - 1) < 1e-8 and abs(k4 / n4 - 1) < 1e-8
charge_error = (k2 + k4) / DONORS - 1
assert abs(charge_error) < 1e-8


# Free-energy minimum at fixed total density, without a common level
def free_energy(share):
    total = 0.0
    for density, g, edge in ((share * DONORS, 2, e2),
                             ((1 - share) * DONORS, 4, e4)):
        dos = g * valley_dos(T0)
        eta = brentq(lambda y: dos * fermi(0.5, y) - density, -40, 60)
        total += density * (edge + T0 * eta)
        total -= T0 * dos * fermi(1.5, eta)
    return total


best_share = minimize_scalar(free_energy, bounds=(0.01, 0.99),
                             method="bounded",
                             options={"xatol": 1e-9}).x
assert abs(best_share - n2 / DONORS) < 1e-5

# Bracket signs over density, temperature and both signs of splitting
for N in (1e-4, 1e-2, 0.1, 1.0):
    for kelvin in (77, 300, 600):
        for split in (-2, -0.2, 0, 0.05, 0.2, 5):
            T = KB * kelvin
            a, b = bracket(N, split, T)
            assert group_densities(a, split, T).sum() < N
            assert group_densities(b, split, T).sum() > N

# Charge error allowed by a finite energy interval
for width in (1e-2, 1e-3, 1e-5):
    for N in (1e-4, 0.1):
        rough_mu, _ = solve(N, split0, T0, width)
        error = abs(group_densities(rough_mu, split0, T0).sum() / N - 1)
        assert error <= np.expm1(width / (2 * T0)) + 1e-12

# Strain response and the maximum at zero strain
d2 = 2 * fermi(-0.5, (mu0 - e2) / T0)
d4 = 4 * fermi(-0.5, (mu0 - e4) / T0)
response_share = d2 / (d2 + d4)
slope = 1 / 3 - response_share
h = 1e-4
slope_fd = (solve(DONORS, split0 + h, T0)[0]
            - solve(DONORS, split0 - h, T0)[0]) / (2 * h)
assert abs(slope - slope_fd) < 1e-4
positive = [solve(DONORS, s, T0)[0] for s in np.linspace(0, 0.5, 11)]
negative = [solve(DONORS, -s, T0)[0] for s in np.linspace(0, 0.5, 11)]
assert np.all(np.diff(positive) < 0) and np.all(np.diff(negative) < 0)


# Limits: each reduced density equation is solved separately
def reduced_eta(g):
    return brentq(lambda y: g * valley_dos(T0) * fermi(0.5, y)
                  - DONORS, -30, 60, xtol=1e-13)


eta6, eta4, eta2 = (reduced_eta(g) for g in (6, 4, 2))
mu6 = solve(DONORS, 0, T0)[0]
assert abs(mu6 - T0 * eta6) < 1e-11
assert abs(group_densities(mu6, 0, T0)[0] / DONORS - 1 / 3) < 1e-10
small = 1e-3
second = (fermi(-0.5, eta6 + 1e-3) - fermi(-0.5, eta6 - 1e-3)) / 2e-3
weak_formula = -small**2 * second / (9 * T0 * fermi(-0.5, eta6))
weak_direct = (solve(DONORS, small, T0)[0]
               + solve(DONORS, -small, T0)[0]) / 2 - mu6
assert abs(weak_direct / weak_formula - 1) < 0.01
large = T0 * (eta2 + 11)
strong_direct = (solve(DONORS, large, T0)[0]
                 - edges(large)[0] - T0 * eta2)
strong_formula = (-2 * T0 * np.exp(eta2 - large / T0)
                  / fermi(-0.5, eta2))
assert abs(strong_direct / strong_formula - 1) < 1e-3
mu_comp = solve(DONORS, -2, T0)[0]
assert abs(mu_comp - edges(-2)[1] - T0 * eta4) < 1e-10

# Zero-temperature emptying threshold, examined at 10 K
threshold = (HBAR2_ME / (2 * M_D)
             * (3 * np.pi**2 * DONORS / 2) ** (2 / 3))
cold = KB * 10
cold_shares = []
for factor in (0.9, 1.1):
    split = factor * threshold
    mu = solve(DONORS, split, cold)[0]
    cold_shares.append(group_densities(mu, split, cold)[1] / DONORS)
assert cold_shares[0] > 0.01 and cold_shares[1] < 1e-5

# Nonparabolic density: check the dilute correction, then solve again
test_a = 1e-4
dilute = fermi(0.5, -15, test_a) / fermi(0.5, -15) - 1
assert abs(dilute / (15 * test_a / 4) - 1) < 0.01
mu_np = brentq(lambda m: group_densities(m, split0, T0, ALPHA).sum()
               - DONORS, left0 - 10 * T0, right0)
share_np = group_densities(mu_np, split0, T0, ALPHA)[0] / DONORS

# Bare zero-temperature exchange at the Fermi surface of one isotropic
# valley. For the in-plane valleys, whose edge lies above mu in the
# example, it overstates the shift with thermal occupations.
exchange_integral = quad(lambda q: q * np.log((1 + q) / (1 - q)),
                         0, 1)[0] / np.pi
assert abs(exchange_integral - 1 / np.pi) < 1e-7
x2, x4 = (-COULOMB / EPS_R / np.pi
          * (3 * np.pi**2 * density) ** (1 / 3)
          for density in (n2 / 2, n4 / 4))
split_x = split0 + x4 - x2
mu_x = solve(DONORS, split_x, T0)[0]
share_x = group_densities(mu_x, split_x, T0)[0] / DONORS

# Sensitivity to one eV in the deformation potential
split_xi = (XI_U + 1) * STRAIN * (1 + 2 * C_RATIO)
mu_xi = solve(DONORS, split_xi, T0)[0]
share_xi = group_densities(mu_xi, split_xi, T0)[0] / DONORS

# Holes, donor binding and depletion
hole_dos = 2 * (HOLE_MASS * T0 / (2 * np.pi * HBAR2_ME)) ** 1.5
hole_ratio = hole_dos * np.exp(-(mu0 + LOW_GAP) / T0) / DONORS
mott = EPS_R * BOHR / M_D * DONORS ** (1 / 3)
field_slope = 4 * np.pi * COULOMB * DONORS / EPS_R
depletion = np.sqrt(2 * BARRIER / field_slope)
assert abs(quad(lambda x: field_slope * x, 0, depletion)[0]
           - BARRIER) < 1e-10

# Dilute comparison at the same strain
dilute_N = 1e-4
dilute_mu = solve(dilute_N, split0, T0)[0]
dilute_share = group_densities(dilute_mu, split0, T0)[0] / dilute_N
assert dilute_share > n2 / DONORS

print(f"Temperature: {KELVIN:.0f} K; kT: {T0:.6f} eV")
print(f"Masses ml, mt, md: {M_L:.2f}, {M_T:.2f}, {M_D:.4f} m_e")
print(f"Xi_u: {XI_U:.1f} eV; C12/C11: {C_RATIO:.2f}")
print(f"Active donors: {DONORS * CM3:.2e} cm^-3")
print(f"In-plane strain: {100 * STRAIN:.2f} %")
print(f"Normal strain: {-200 * C_RATIO * STRAIN:.3f} %")
print(f"Strain trace: {100 * trace:.3f} %")
print(f"Splitting E4-E2: {split0:.5f} eV = {split0 / T0:.3f} kT")
print(f"Edges E2, E4: {e2:.5f}, {e4:.5f} eV")
print(f"One-valley DOS Nv: {valley_dos(T0) * CM3:.4e} cm^-3")
print(f"Bracket: {left0:.6f} to {right0:.6f} eV")
print(f"Bisection steps to 1e-13 eV: {steps0}")
print(f"Fermi level from mean edge: {mu0:.6f} eV")
print(f"Fermi level converted: {mu0 / HARTREE:.7f} hartree")
print(f"mu-E2, mu-E4: {mu0 - e2:.6f}, {mu0 - e4:.6f} eV")
print(f"n2: {n2 * CM3:.5e} cm^-3; share {n2 / DONORS:.5f}")
print(f"n4: {n4 * CM3:.5e} cm^-3; share {n4 / DONORS:.5f}")
print(f"k-space relative charge error: {charge_error:.1e}")
print(f"Free-energy minimum, n2 share: {best_share:.5f}")
print(f"Response share w2: {response_share:.5f}")
print(f"dmu/dsplit formula, difference: {slope:.6f}, {slope_fd:.6f}")
print(f"eta6, eta4, eta2: {eta6:.5f}, {eta4:.5f}, {eta2:.5f}")
print(f"Six-valley mu: {mu6:.6f} eV")
print(f"Two-valley mu-E2: {T0 * eta2:.6f} eV")
print(f"Two-valley error at example: {e2 + T0 * eta2 - mu0:.6f} eV")
print(f"Weak test split: {small:.4f} eV")
print(f"Weak shift direct, formula: {weak_direct:.4e}, "
      f"{weak_formula:.4e} eV")
print(f"Strong test split: {large:.5f} eV")
print(f"Strong shift direct, formula: {strong_direct:.4e}, "
      f"{strong_formula:.4e} eV")
print(f"T=0 emptying split: {threshold:.5f} eV; strain "
      f"{100 * threshold / (XI_U * (1 + 2 * C_RATIO)):.3f} %")
print(f"10 K n4 share at 0.9, 1.1 threshold: {cold_shares[0]:.5f}, "
      f"{cold_shares[1]:.1e}")
print("strain %, split eV, mu eV, mu-E2 eV, n2 share")
for strain in (-0.01, 0, 0.005, 0.01, 0.02):
    split = XI_U * strain * (1 + 2 * C_RATIO)
    mu = solve(DONORS, split, T0)[0]
    share = group_densities(mu, split, T0)[0] / DONORS
    print(f"{100 * strain:.1f}, {split:.5f}, {mu:.6f}, "
          f"{mu - edges(split)[0]:.6f}, {share:.5f}")
print(f"At {dilute_N * CM3:.1e} cm^-3, n2 share: {dilute_share:.5f}")
print(f"Nonparabolicity alpha: {ALPHA:.2f} eV^-1")
print(f"Nonparabolic mu shift: {mu_np - mu0:.6f} eV; "
      f"n2 share {share_np:.5f}")
print(f"Relative permittivity: {EPS_R:.1f}")
print(f"Bare zero-temperature exchange, valleys 2, 4: {x2:.5f}, {x4:.5f} eV")
print(f"Split with zero-temperature exchange: {split_x:.5f} eV; "
      f"n2 share {share_x:.5f}")
print(f"Xi_u +1 eV: mu shift {mu_xi - mu0:.6f} eV; "
      f"n2 share {share_xi:.5f}")
print(f"Hole test: gap to mean edge {LOW_GAP:.1f} eV, mass {HOLE_MASS:.1f} m_e")
print(f"Hole/donor ratio: {hole_ratio:.1e}")
print(f"Mott parameter aB*N^(1/3): {mott:.3f} (rough limit 0.25)")
print(f"Depletion at {BARRIER:.1f} eV bending: {depletion:.3f} nm")
print("all good")
```

Running it gives:

```
Temperature: 300 K; kT: 0.025852 eV
Masses ml, mt, md: 0.92, 0.19, 0.3214 m_e
Xi_u: 9.0 eV; C12/C11: 0.39
Active donors: 1.00e+20 cm^-3
In-plane strain: 1.00 %
Normal strain: -0.780 %
Strain trace: 1.220 %
Splitting E4-E2: 0.16020 eV = 6.197 kT
Edges E2, E4: -0.10680, 0.05340 eV
One-valley DOS Nv: 4.5732e+18 cm^-3
Bracket: -0.073368 to 0.137602 eV
Bisection steps to 1e-13 eV: 41
Fermi level from mean edge: 0.035097 eV
Fermi level converted: 0.0012898 hartree
mu-E2, mu-E4: 0.141897, -0.018303 eV
n2: 9.22371e+19 cm^-3; share 0.92237
n4: 7.76285e+18 cm^-3; share 0.07763
k-space relative charge error: -3.5e-13
Free-energy minimum, n2 share: 0.92237
Response share w2: 0.77869
dmu/dsplit formula, difference: -0.445359, -0.445359
eta6, eta4, eta2: 2.52242, 3.50424, 5.81017
Six-valley mu: 0.065210 eV
Two-valley mu-E2: 0.150205 eV
Two-valley error at example: 0.008308 eV
Weak test split: 0.0010 eV
Weak shift direct, formula: -9.9557e-07, -9.9556e-07 eV
Strong test split: 0.43458 eV
Strong shift direct, formula: -3.2210e-07, -3.2210e-07 eV
T=0 emptying split: 0.15396 eV; strain 0.961 %
10 K n4 share at 0.9, 1.1 threshold: 0.03989, 1.9e-11
strain %, split eV, mu eV, mu-E2 eV, n2 share
-1.0, -0.16020, 0.036776, -0.070024, 0.00596
0.0, 0.00000, 0.065210, 0.065210, 0.33333
0.5, 0.08010, 0.058726, 0.112126, 0.66457
1.0, 0.16020, 0.035097, 0.141897, 0.92237
2.0, 0.32040, -0.063422, 0.150178, 0.99975
At 1.0e+17 cm^-3, n2 share: 0.99593
Nonparabolicity alpha: 0.50 eV^-1
Nonparabolic mu shift: -0.009106 eV; n2 share 0.94026
Relative permittivity: 11.7
Bare zero-temperature exchange, valleys 2, 4: -0.04346, -0.01512 eV
Split with zero-temperature exchange: 0.18855 eV; n2 share 0.96615
Xi_u +1 eV: mu shift -0.008558 eV; n2 share 0.95301
Hole test: gap to mean edge 0.8 eV, mass 1.0 m_e
Hole/donor ratio: 2.3e-15
Mott parameter aB*N^(1/3): 0.894 (rough limit 0.25)
Depletion at 0.6 eV bending: 2.785 nm
all good
```
